# Electron count and spin of negative substitutional platinum in silicon: test program

```python
"""Negative substitutional platinum in silicon: electron count and spin.

Result under test: five vacancy-like electrons, a1^2 t2^3. With
  Delta = distance between the outermost t2 levels,
  J     = exchange integral between two cubic t2 orbitals,
  kappa = Jahn-Teller energy of the doublet in the limit J = 0,
and with the a1 pair frozen, spin 1/2 lies below spin 3/2 at a fixed C2v
distortion with z as the lowest t2 orbital if Delta > sqrt(3) J, and after
relaxation if kappa > (1 + sqrt(3)/2) J.
U, V = repulsion on one dangling hybrid and between two hybrids.
p1, p2 = strengthening of two opposite hybrid pairs. Energies are in eV.
The formulas are compared with diagonalization in the many-electron space.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq, minimize, minimize_scalar

# Rough, round model parameters
U, V = 1.2, 0.6
kappa, kappa_weak = 0.45, 0.25
t = 0.3                       # hopping between dangling hybrids
d_level, s_level = -4.0, 3.0  # platinum levels relative to a hybrid
v_d, v_s = -1.0, -1.0         # sigma couplings of d and s to one hybrid
zeta_d, J_d = 0.5, 0.5        # 5d spin-orbit constant and exchange
phonon, band_gap = 0.03, 1.12

signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
t2_orbitals = signs / 2       # columns x, y, z in the hybrid basis
bonds = -t * (np.ones((4, 4)) - np.eye(4))


# ---------- electron count from a defect molecule ----------
def fill_levels(energies, electrons):
    """Fill from below, sharing electrons equally in a degenerate level."""
    occupation = np.zeros(len(energies))
    start, left = 0, electrons
    while left > 0:
        stop = start
        while stop < len(energies) and energies[stop] - energies[start] < 1e-8:
            stop += 1
        put = min(left, 2 * (stop - start))
        occupation[start:stop] = put / (stop - start)
        left -= put
        start = stop
    return occupation


molecule = np.zeros((10, 10))  # 4 hybrids, 5 d orbitals, 1 s orbital
molecule[:4, :4] = bonds
for i, (nx, ny, nz) in enumerate(signs / np.sqrt(3)):
    r3 = np.sqrt(3)
    angular = [r3 * ny * nz, r3 * nz * nx, r3 * nx * ny,
               nz**2 - (nx**2 + ny**2) / 2, r3 / 2 * (nx**2 - ny**2)]
    molecule[i, 4:9] = v_d * np.array(angular)
    molecule[i, 9] = v_s
molecule = molecule + np.triu(molecule, 1).T - np.tril(molecule, -1)
molecule[:4, :4] = bonds
molecule[range(4, 9), range(4, 9)] = d_level
molecule[9, 9] = s_level
assert np.allclose(molecule, molecule.T)
mol_e, mol_c = np.linalg.eigh(molecule)
hybrid_weight = (mol_c[:4]**2).sum(axis=0)
total_electrons = 10 + 4 + 1
occ = fill_levels(mol_e, total_electrons)
vacancy_like = occ[hybrid_weight > 0.5].sum()
open_shell = (occ > 1e-8) & (occ < 2 - 1e-8)
assert np.isclose(vacancy_like, 5)
assert open_shell.sum() == 3 and np.isclose(occ[open_shell].sum(), 3)
w = hybrid_weight[open_shell].mean()
detuning, coupling = t - d_level, 2 * v_d / np.sqrt(3)
w_formula = (1 + detuning / np.sqrt(detuning**2 + 4 * coupling**2)) / 2
assert np.isclose(w, w_formula)
hybrid_charge = (occ * hybrid_weight).sum()


# ---------- many-electron machinery ----------
class Shell:
    """Fixed-number many-electron space; eri[p,q,r,s] = (pq|rs)."""

    def __init__(self, eri, electrons):
        n = eri.shape[0]
        m = 2 * n
        lower = np.array([[0., 1.], [0., 0.]])
        parity = np.diag([1., -1.])
        annihilate = []
        for j in range(m):
            op = np.eye(1)
            for i in range(m):
                factor = parity if i < j else lower if i == j else np.eye(2)
                op = np.kron(op, factor)
            annihilate.append(op)
        count = np.array([bin(i).count("1") for i in range(2**m)])
        keep = np.ix_(count == electrons, count == electrons)
        self.hop = np.array([[(a.T @ b)[keep] for b in annihilate]
                             for a in annihilate])
        up, down = slice(0, n), slice(n, m)
        self.E = self.hop[up, up] + self.hop[down, down]
        dim = self.E.shape[-1]
        self.coulomb = np.zeros((dim, dim))
        for p, q, r, s in np.argwhere(abs(eri) > 1e-12):
            term = self.E[p, q] @ self.E[r, s]
            if q == r:
                term = term - self.E[p, s]
            self.coulomb += eri[p, q, r, s] * term / 2
        raise_spin = sum(self.hop[i, i + n] for i in range(n))
        sz = sum(self.hop[i, i] - self.hop[i + n, i + n]
                 for i in range(n)) / 2
        self.S2 = raise_spin.T @ raise_spin + sz @ sz + sz

    def hamiltonian(self, h):
        return np.tensordot(h, self.E, 2) + self.coulomb

    def doublet(self, h):
        penalty = 20 * (self.S2 - 0.75 * np.eye(len(self.S2)))
        return np.linalg.eigvalsh(self.hamiltonian(h) + penalty)[0]

    def quartet(self, h):
        penalty = 20 * (3.75 * np.eye(len(self.S2)) - self.S2)
        return np.linalg.eigvalsh(self.hamiltonian(h) + penalty)[0]


def pair_distortion(p1, p2):
    """Change of the hybrid bonds in C2v symmetry at fixed mean bond."""
    d = np.full((4, 4), (p1 + p2) / 4)
    np.fill_diagonal(d, 0)
    d[0, 3] = d[3, 0] = -p1
    d[1, 2] = d[2, 1] = -p2
    return d


def t2_matrix(p1, p2):
    return t2_orbitals.T @ pair_distortion(p1, p2) @ t2_orbitals


repulsion = V * np.ones((4, 4)) + (U - V) * np.eye(4)
c = t2_orbitals
eri_t2 = np.einsum("ip,iq,ij,jr,js->pqrs", c, c, repulsion, c, c)
U_same, U_diff, J = eri_t2[0, 0, 0, 0], eri_t2[0, 0, 1, 1], eri_t2[0, 1, 0, 1]
U_bar = (U + 3 * V) / 4
assert np.allclose([U_same, U_diff, J], [U_bar, U_bar, (U - V) / 4])
shell = Shell(eri_t2, 3)

# ---------- frozen distortion ----------
for p1, p2 in [(0.02, 0.05), (0.0, 0.2), (0.1, 0.3), (-0.05, 0.4)]:
    h = t2_matrix(p1, p2)
    levels = np.linalg.eigvalsh(h)
    assert np.allclose(levels, [-(p1 + p2), p1, p2])
    Delta = levels[2] - levels[0]
    assert np.isclose(Delta, p1 + 2 * p2)
    assert np.isclose(shell.quartet(h), 3 * U_bar - 3 * J)
    assert np.isclose(shell.doublet(h),
                      3 * U_bar - J - np.sqrt(Delta**2 + J**2))

crossing = 2 * brentq(lambda p: shell.doublet(t2_matrix(0, p))
                      - shell.quartet(t2_matrix(0, p)), 0.01, 1)
assert np.isclose(crossing, np.sqrt(3) * J, atol=1e-8)

# Atom-like repulsion: same-orbital value larger by 2J
eri_atom = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        if i == j:
            eri_atom[i, i, i, i] = U
        else:
            eri_atom[i, i, j, j] = U - 2 * J
            eri_atom[i, j, i, j] = eri_atom[i, j, j, i] = J
atom = Shell(eri_atom, 3)
crossing_atom = 2 * brentq(lambda p: atom.doublet(np.diag([-p, 0, p]))
                           - atom.quartet(np.diag([-p, 0, p])), 0.01, 1)
assert np.isclose(crossing_atom, np.sqrt(15) * J, atol=1e-8)

# ---------- relaxed distortion ----------
E_quartet = shell.quartet(np.zeros((3, 3)))


def free_search(stiff):
    """Lowest doublet over all five traceless distortions of the t2 level."""
    rng = np.random.default_rng(4)

    def energy(q):
        h = np.array([[q[0], q[2], q[3]], [q[2], q[1], q[4]],
                      [q[3], q[4], -q[0] - q[1]]])
        return shell.doublet(h) + np.trace(h @ h) / (2 * stiff)
    return min(minimize(energy, rng.normal(0, 0.3, 5), method="BFGS").fun
               for _ in range(8))


def relaxed_formula(stiff):
    return 3 * U_bar - J - stiff - J**2 / (4 * stiff)


searched = {}
for stiff in (kappa, kappa_weak):
    searched[stiff] = free_search(stiff)
    assert np.isclose(searched[stiff], relaxed_formula(stiff), atol=1e-6)
gain = E_quartet - searched[kappa]
gain_weak = E_quartet - searched[kappa_weak]
assert gain > 0 > gain_weak


def path_minimum(stiff):
    return minimize_scalar(
        lambda p: shell.doublet(t2_matrix(0, p)) + p**2 / stiff,
        bounds=(0, 2), method="bounded", options={"xatol": 1e-9})


kappa_limit = brentq(lambda x: path_minimum(x).fun - E_quartet, 0.1, 1)
assert np.isclose(kappa_limit, (1 + np.sqrt(3) / 2) * J, atol=1e-6)
Delta_limit = 2 * path_minimum(kappa_limit).x
assert np.isclose(Delta_limit, J * np.sqrt(6 + 4 * np.sqrt(3)), atol=1e-5)
Delta_rel = 2 * path_minimum(kappa).x
Delta_weak = 2 * path_minimum(kappa_weak).x
assert np.isclose(Delta_rel, np.sqrt(4 * kappa**2 - J**2), atol=1e-5)
assert Delta_weak > crossing    # with a1 frozen: low spin locally, not the ground state

h_rel = t2_matrix(0, Delta_rel / 2)
ground = np.linalg.eigh(shell.hamiltonian(h_rel))[1][:, 0]
spin_squared = ground @ shell.S2 @ ground
spin = (-1 + np.sqrt(1 + 4 * spin_squared)) / 2
assert np.isclose(spin, 0.5)
elastic = Delta_rel**2 / (4 * kappa)

# ---------- neglected effects ----------
eri_hybrid = np.einsum("ij,ip,iq,jr,js->pqrs", repulsion, *(4 * [np.eye(4)]))
full = Shell(eri_hybrid, 5)
gain_full = (full.quartet(bonds) - elastic
             - full.doublet(bonds + pair_distortion(0, Delta_rel / 2)))
assert gain_full >= gain - 1e-6

pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
so_constant = (1 - w) * zeta_d
h_so = -so_constant * sum(np.kron(pauli[k] / 2, -1j * levi[k])
                          for k in range(3))
H_so = np.tensordot(h_so, shell.hop, 2)
E_high_so = np.linalg.eigvalsh(shell.hamiltonian(np.zeros((3, 3))) + H_so)[0]
E_low_so = np.linalg.eigvalsh(shell.hamiltonian(h_rel) + H_so)[0] + elastic
so_change = E_high_so - E_low_so - gain
assert abs(so_change) < gain
d_cost = 4 * J_d * (1 - w)**2
zero_point = 5 * phonon / 2


def quartet_ratio(temperature):
    return 2 * np.exp(-gain * e_charge / (k_boltzmann * temperature))


print(f"Electrons in defect molecule: {total_electrons}")
print(f"Vacancy-like electrons: {vacancy_like:.0f}")
print(f"Electrons in open t2 level: {occ[open_shell].sum():.0f}")
print("Inputs t, d level, s level, d coupling, s coupling (eV):",
      t, d_level, s_level, v_d, v_s)
print("Molecule levels (eV):", " ".join(f"{x:.2f}" for x in mol_e))
print("Hybrid weights:", " ".join(f"{x:.2f}" for x in hybrid_weight))
print(f"Hybrid weight w of open t2 level: {w:.3f}")
print(f"Total electron population on hybrids: {hybrid_charge:.2f}")
print(f"Hybrid repulsions U, V: {U:.2f}, {V:.2f} eV")
print(f"Mean t2 repulsion: {U_bar:.3f} eV")
print(f"Exchange integral J: {J:.3f} eV")
print(f"Frozen threshold Delta: {crossing:.4f} eV = {crossing/J:.4f} J")
print(f"Atom-like frozen threshold: {crossing_atom:.4f} eV"
      f" = {crossing_atom/J:.4f} J")
print(f"Relaxed threshold kappa: {kappa_limit:.4f} eV"
      f" = {kappa_limit/J:.4f} J")
print(f"Splitting at relaxed threshold: {Delta_limit:.4f} eV"
      f" = {Delta_limit/J:.4f} J")
print(f"Quartet energy: {E_quartet:.4f} eV")
print(f"Main case kappa: {kappa:.2f} eV")
print(f"Main case relaxed Delta: {Delta_rel:.4f} eV = {Delta_rel/J:.3f} J")
print(f"Main case elastic energy: {elastic:.4f} eV")
print(f"Main case relaxed doublet energy: {searched[kappa]:.4f} eV")
print(f"Main case S: {spin:.3f}; S(S+1): {spin_squared:.3f}")
print(f"Main case quartet minus doublet: {gain:.4f} eV")
print(f"Contrast case kappa: {kappa_weak:.2f} eV")
print(f"Contrast relaxed Delta: {Delta_weak:.4f} eV = {Delta_weak/J:.3f} J")
print(f"Contrast relaxed doublet energy: {searched[kappa_weak]:.4f} eV")
print(f"Contrast quartet minus doublet: {gain_weak:.4f} eV")
print(f"Quartet minus doublet with a1 mixing, at shape relaxed without it: {gain_full:.4f} eV")
print(f"Input 5d exchange and spin-orbit: {J_d:.2f}, {zeta_d:.2f} eV")
print(f"Extra pairing cost from d exchange: {d_cost:.4f} eV")
print(f"Reduced spin-orbit constant: {so_constant:.4f} eV")
print(f"Spin-orbit change of energy difference: {so_change:.5f} eV")
print(f"Input vibrational quantum: {phonon:.3f} eV")
print(f"Largest zero-point gain of doublet: {zero_point:.3f} eV")
print(f"Quartet/doublet population bound, 77 K: {quartet_ratio(77):.2e}")
print(f"Quartet/doublet population bound, 300 K: {quartet_ratio(300):.2e}")
print(f"Input rough silicon gap: {band_gap:.2f} eV")
print(f"Relaxed Delta / silicon gap: {Delta_rel/band_gap:.2f}")
print("tests ok")
```

It prints:

```
Electrons in defect molecule: 15
Vacancy-like electrons: 5
Electrons in open t2 level: 3
Inputs t, d level, s level, d coupling, s coupling (eV): 0.3 -4.0 3.0 -1.0 -1.0
Molecule levels (eV): -4.29 -4.29 -4.29 -4.00 -4.00 -1.74 0.59 0.59 0.59 3.84
Hybrid weights: 0.06 0.06 0.06 0.00 0.00 0.85 0.94 0.94 0.94 0.15
Hybrid weight w of open t2 level: 0.940
Total electron population on hybrids: 4.88
Hybrid repulsions U, V: 1.20, 0.60 eV
Mean t2 repulsion: 0.750 eV
Exchange integral J: 0.150 eV
Frozen threshold Delta: 0.2598 eV = 1.7321 J
Atom-like frozen threshold: 0.5809 eV = 3.8730 J
Relaxed threshold kappa: 0.2799 eV = 1.8660 J
Splitting at relaxed threshold: 0.5393 eV = 3.5956 J
Quartet energy: 1.8000 eV
Main case kappa: 0.45 eV
Main case relaxed Delta: 0.8874 eV = 5.916 J
Main case elastic energy: 0.4375 eV
Main case relaxed doublet energy: 1.6375 eV
Main case S: 0.500; S(S+1): 0.750
Main case quartet minus doublet: 0.1625 eV
Contrast case kappa: 0.25 eV
Contrast relaxed Delta: 0.4770 eV = 3.180 J
Contrast relaxed doublet energy: 1.8275 eV
Contrast quartet minus doublet: -0.0275 eV
Quartet minus doublet with a1 mixing, at shape relaxed without it: 0.1812 eV
Input 5d exchange and spin-orbit: 0.50, 0.50 eV
Extra pairing cost from d exchange: 0.0071 eV
Reduced spin-orbit constant: 0.0298 eV
Spin-orbit change of energy difference: -0.00056 eV
Input vibrational quantum: 0.030 eV
Largest zero-point gain of doublet: 0.075 eV
Quartet/doublet population bound, 77 K: 4.63e-11
Quartet/doublet population bound, 300 K: 3.73e-03
Input rough silicon gap: 1.12 eV
Relaxed Delta / silicon gap: 0.79
tests ok
```
